# Midgap tunnelling through a massive Dirac monolayer and the parabolic-mass estimate: test program

```python
"""Midgap tunnelling through a massive Dirac monolayer.
Result under test: at normal incidence the band-edge parabolic mass gives an
amplitude decay constant sqrt(2) times the Dirac value Delta/(hbar v).
H = hbar v (kx sx + ky sy) + Delta sz; gap = 2 Delta; E is counted from midgap.
kappa: amplitude decay constant; mass: band-edge mass Delta/v^2.
Energies in eV, lengths in nm, wavevectors in 1/nm.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

gap, hv, length = 1.7, 0.35, 5.0
delta = gap / 2
lead = delta + 0.05          # carrier energy above the midgap of the leads
lattice_a = 0.32
spin_orbit = 0.15
remote = 0.10                # remote-band share of the inverse band-edge mass
ramp = 1.0
tilt = 0.5
temperature = 300.0
sx = np.array([[0, 1], [1, 0]], complex)
sz = np.diag([1.0, -1.0]).astype(complex)


def dirac(k, ky=0.0, split=0.0, asym=0.0, sym=0.0):
    """Hamiltonian continued to complex kx, with optional corrections."""
    return np.array([[delta + (asym + sym) * k**2, hv * (k - 1j * ky)],
                     [hv * (k + 1j * ky), -delta - split + (asym - sym) * k**2]],
                    complex)


def honeycomb(k, direction, half_gap):
    """Gapped honeycomb lattice near K, with the same Dirac velocity."""
    bond = lattice_a / np.sqrt(3)
    hop = 2 * hv / (3 * bond)
    vectors = bond * np.array([[1, 0], [-0.5, np.sqrt(3) / 2],
                               [-0.5, -np.sqrt(3) / 2]])
    valley = np.array([0, 4 * np.pi / (3 * np.sqrt(3) * bond)])
    phase = vectors @ valley + k * (vectors @ np.array(direction))
    return np.array([[half_gap, hop * np.sum(np.exp(1j * phase))],
                     [hop * np.sum(np.exp(-1j * phase)), -half_gap]], complex)


def decay_constant(ham, energy=0.0, guess=delta / hv):
    """Complex root of det(H(k) - E) = 0 by Newton iteration."""
    def secular(k):
        h = ham(k)
        return (h[0, 0] - energy) * (h[1, 1] - energy) - h[0, 1] * h[1, 0]
    k, step = 1j * guess, 1e-5
    for _ in range(40):
        slope = (secular(k + step) - secular(k - step)) / (2 * step)
        k = k - secular(k) / slope
    assert abs(secular(k)) < 1e-9
    return abs(k.imag)


def band_edge(ham):
    """Conduction-edge energy and hbar^2/mass from diagonalization."""
    step = 1e-3
    e = [np.linalg.eigvalsh(ham(k))[1] for k in (-step, 0.0, step)]
    return e[1], (e[0] - 2 * e[1] + e[2]) / step**2


def compare(ham, energy=0.0, guess=delta / hv):
    """True decay constant and parabolic-to-true ratio."""
    edge, curvature = band_edge(ham)
    true = decay_constant(ham, energy, guess)
    return true, np.sqrt(2 * (edge - energy) / curvature) / true


def scatter(inverse_transfer, plus, minus):
    """Incident and reflected amplitudes for unit transmitted amplitude."""
    return np.linalg.solve(np.column_stack([plus, minus]),
                           inverse_transfer @ plus)


def dirac_scatter(profile, lead_energy):
    """profile: list of (energy above local midgap, width), left to right."""
    inverse = np.eye(2, dtype=complex)
    for local, width in profile:
        generator = 1j / hv * sx @ (local * np.eye(2) - delta * sz)
        inverse = inverse @ expm(-generator * width)
    eta = np.sqrt(lead_energy**2 - delta**2) / (lead_energy + delta)
    return scatter(inverse, np.array([1, eta]), np.array([1, -eta]))


def dirac_T(profile, lead_energy=lead):
    return 1 / abs(dirac_scatter(profile, lead_energy)[0])**2


edge, curvature = band_edge(dirac)


def parabolic_T(width):
    """Schroedinger barrier of height delta above the carrier energy."""
    generator = np.array([[0, 1], [2 * delta / curvature, 0]], complex)
    p = np.sqrt(2 * (lead - delta) / curvature)
    amp = scatter(expm(-generator * width), np.array([1, 1j * p]),
                  np.array([1, -1j * p]))
    return 1 / abs(amp[0])**2


def slope(transmission):
    """Amplitude decay constant from the thickness dependence."""
    return -0.5 * np.log(transmission(length + 1) / transmission(length))


# Band-edge mass and decay constants against the closed forms
kappa_d = delta / hv
kappa_p = np.sqrt(2) * kappa_d
speed = hv * 1e-9 * const.e / const.hbar
mass = delta * const.e / speed**2
mass_numeric = const.hbar**2 / (curvature * const.e * 1e-18)
assert abs(mass_numeric / mass - 1) < 1e-6
ratios = {}
for fraction in (-0.5, 0.0, 0.5, 0.9):
    energy = fraction * delta
    true, ratio = compare(dirac, energy)
    assert abs(true * hv / np.sqrt(delta**2 - energy**2) - 1) < 1e-7
    assert abs(ratio - np.sqrt(2 * delta / (delta + energy))) < 1e-6
    ratios[fraction] = ratio
assert abs(ratios[0.0] - np.sqrt(2)) < 1e-6
midgap_mass = const.hbar**2 * (decay_constant(dirac) * 1e9)**2 / (2 * delta * const.e)
assert abs(midgap_mass / mass - 0.5) < 1e-6

# Wave-equation transmission against the closed forms
hvq = np.sqrt(lead**2 - delta**2)
p_lead = np.sqrt(2 * delta * (lead - delta)) / hv
for width in (0.3, 1.0, length):
    formula = 1 / (1 + (lead / hvq * np.sinh(kappa_d * width))**2)
    assert abs(dirac_T([(0.0, width)]) / formula - 1) < 1e-8
    prefactor = (p_lead**2 + kappa_p**2) / (2 * p_lead * kappa_p)
    formula = 1 / (1 + (prefactor * np.sinh(kappa_p * width))**2)
    # the numerical band mass carries a relative error near 1e-7
    assert abs(parabolic_T(width) / formula - 1) < 1e-5
amp = dirac_scatter([(0.0, 0.3)], lead)
assert abs((1 + abs(amp[1])**2) / abs(amp[0])**2 - 1) < 1e-10
slope_d = slope(lambda w: dirac_T([(0.0, w)]))
slope_p = slope(parabolic_T)
assert abs(slope_d / kappa_d - 1) < 1e-7
assert abs(slope_p / slope_d - np.sqrt(2)) < 1e-6
T_d, T_p = dirac_T([(0.0, length)]), parabolic_T(length)

# Corrections to the band model
unit = remote * hv**2 / (2 * delta)
cases = {
    "larger-gap spin": compare(lambda k: dirac(k, split=spin_orbit)),
    "asymmetric remote term +": compare(lambda k: dirac(k, asym=unit)),
    "asymmetric remote term -": compare(lambda k: dirac(k, asym=-unit)),
    "symmetric remote term +": compare(lambda k: dirac(k, sym=unit)),
    "symmetric remote term -": compare(lambda k: dirac(k, sym=-unit)),
}
for name, direction in (("armchair", (1, 0)), ("zigzag", (0, 1))):
    cases["honeycomb, " + name] = compare(
        lambda k: honeycomb(k, direction, delta))
    small = 0.05
    check = compare(lambda k: honeycomb(k, direction, small), guess=small / hv)
    assert abs(check[0] * hv / small - 1) < 1e-3
    assert abs(check[1] - np.sqrt(2)) < 1e-3
k_fermi = hvq / hv
oblique = decay_constant(lambda k: dirac(k, ky=k_fermi))
assert abs(oblique - np.hypot(kappa_d, k_fermi)) < 1e-7

# Barrier shape: linear edges centred on the nominal edges, then a tilt
count = 100
down = [(lead * (1 - (j + 0.5) / count), ramp / count) for j in range(count)]


def smooth_T(width):
    return dirac_T(down + [(0.0, width - ramp)] + down[::-1])


T_smooth = smooth_T(length)
slope_smooth = slope(smooth_T)
assert abs(slope_smooth / kappa_d - 1) < 1e-6
tilted = [(tilt * ((j + 0.5) / 400 - 0.5), length / 400) for j in range(400)]
T_tilt = dirac_T(tilted)

# Thermal average over energies at which the leads carry propagating waves
kT = const.k * temperature / const.e
energies = np.linspace(delta - lead + 1e-7, 1.4, 3001)
weights = 1 / (4 * kT * np.cosh(energies / (2 * kT))**2)
values = weights * np.array([dirac_T([(e, length)], lead + e) for e in energies])
thermal = np.trapezoid(values, energies) if hasattr(np, "trapezoid") else np.trapz(values, energies)
above = energies >= delta
widths = np.diff(energies)
pieces = 0.5 * (values[1:] + values[:-1]) * widths
over_share = pieces[above[:-1]].sum() / pieces.sum()
density = k_fermi**2 / np.pi * 1e14      # two spins and two valleys

print(f"gap = {gap:.2f} eV; half gap Delta = {delta:.2f} eV")
print(f"hbar v = {hv:.2f} eV nm; v = {speed:.3e} m/s")
print(f"barrier length = {length:.1f} nm")
print(f"lead energy above lead midgap = {lead:.2f} eV")
print(f"lead energy above lead band edge = {lead - delta:.2f} eV")
print(f"lead wavevector = {k_fermi:.3f} 1/nm")
print(f"lead density, 2 spins and 2 valleys = {density:.2e} 1/cm2")
print(f"band-edge mass = {mass_numeric / const.m_e:.4f} electron masses")
print(f"mass fitting midgap decay = {midgap_mass / const.m_e:.4f} electron masses")
print(f"Dirac decay constant = {slope_d:.4f} 1/nm = {slope_d * 1e7:.3e} 1/cm")
print(f"parabolic decay constant = {slope_p:.4f} 1/nm = {slope_p * 1e7:.3e} 1/cm")
print(f"ratio of decay constants = {slope_p / slope_d:.5f}")
for fraction, ratio in ratios.items():
    print(f"ratio at E = {fraction:+.1f} Delta: {ratio:.4f}")
print(f"length per decade of T, Dirac = {np.log(10) / (2 * slope_d):.3f} nm")
print(f"length per decade of T, parabolic = {np.log(10) / (2 * slope_p):.3f} nm")
print(f"exponent 2 kappa L, Dirac = {2 * slope_d * length:.2f}")
print(f"exponent 2 kappa L, parabolic = {2 * slope_p * length:.2f}")
print(f"ratio of exponentials = {np.exp(2 * (slope_p - slope_d) * length):.3e}")
print(f"full transmission, Dirac = {T_d:.3e}")
print(f"full transmission, parabolic = {T_p:.3e}")
print(f"full transmission ratio, Dirac/parabolic = {T_d / T_p:.3e}")
print(f"valence spin-orbit splitting used = {spin_orbit:.2f} eV")
print(f"remote-band share of inverse mass = {remote:.2f}")
print(f"hole/electron mass, asymmetric + = {(1 + remote) / (1 - remote):.3f}")
print(f"honeycomb lattice constant = {lattice_a:.2f} nm")
for name, (true, ratio) in cases.items():
    print(f"{name}: kappa = {true:.3f} 1/nm, ratio = {ratio:.3f}")
print(f"kappa at ky = lead wavevector = {oblique:.3f} 1/nm")
print(f"its exponential factor in T = {np.exp(-2 * (oblique - kappa_d) * length):.3f}")
print(f"edge width = {ramp:.1f} nm; T smooth/sharp = {T_smooth / T_d:.3f}")
print(f"decay constant with smooth edges = {slope_smooth:.4f} 1/nm")
print(f"tilt = {tilt:.1f} eV; field = {tilt / length * 10:.2f} MV/cm")
print(f"T tilted/flat, same leads = {T_tilt / T_d:.3f}")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"thermal mean of T / midgap T = {thermal / T_d:.3f}")
print(f"share carried above the barrier = {over_share:.2e}")
print("checks complete")
```

It prints:

```
gap = 1.70 eV; half gap Delta = 0.85 eV
hbar v = 0.35 eV nm; v = 5.317e+05 m/s
barrier length = 5.0 nm
lead energy above lead midgap = 0.90 eV
lead energy above lead band edge = 0.05 eV
lead wavevector = 0.845 1/nm
lead density, 2 spins and 2 valleys = 2.27e+13 1/cm2
band-edge mass = 0.5287 electron masses
mass fitting midgap decay = 0.2644 electron masses
Dirac decay constant = 2.4286 1/nm = 2.429e+07 1/cm
parabolic decay constant = 3.4345 1/nm = 3.435e+07 1/cm
ratio of decay constants = 1.41421
ratio at E = -0.5 Delta: 2.0000
ratio at E = +0.0 Delta: 1.4142
ratio at E = +0.5 Delta: 1.1547
ratio at E = +0.9 Delta: 1.0260
length per decade of T, Dirac = 0.474 nm
length per decade of T, parabolic = 0.335 nm
exponent 2 kappa L, Dirac = 24.29
exponent 2 kappa L, parabolic = 34.35
ratio of exponentials = 2.338e+04
full transmission, Dirac = 1.226e-11
full transmission, parabolic = 1.019e-15
full transmission ratio, Dirac/parabolic = 1.203e+04
valence spin-orbit splitting used = 0.15 eV
remote-band share of inverse mass = 0.10
hole/electron mass, asymmetric + = 1.222
honeycomb lattice constant = 0.32 nm
larger-gap spin: kappa = 2.634 1/nm, ratio = 1.360
asymmetric remote term +: kappa = 2.426 1/nm, ratio = 1.350
asymmetric remote term -: kappa = 2.426 1/nm, ratio = 1.493
symmetric remote term +: kappa = 2.318 1/nm, ratio = 1.413
symmetric remote term -: kappa = 2.564 1/nm, ratio = 1.412
honeycomb, armchair: kappa = 2.385 1/nm, ratio = 1.440
honeycomb, zigzag: kappa = 2.325 1/nm, ratio = 1.477
kappa at ky = lead wavevector = 2.571 1/nm
its exponential factor in T = 0.240
edge width = 1.0 nm; T smooth/sharp = 0.307
decay constant with smooth edges = 2.4286 1/nm
tilt = 0.5 eV; field = 1.00 MV/cm
T tilted/flat, same leads = 1.404
temperature = 300 K; kT = 0.02585 eV
thermal mean of T / midgap T = 1.146
share carried above the barrier = 1.22e-04
checks complete
```
